# Positive carrier densities from Slotboom variables and an M-matrix discretization

**Q.** A drift-diffusion solver sometimes returns a negative electron density. You say this can be ruled out before solving. For which equations?

**A.** For stationary transport in a given electrostatic potential. Let $\psi$ be that potential divided by $U_T=kT/q$. With Boltzmann statistics and the Einstein relation $D=\mu U_T$, the currents are

$$J_n=qD_n(\nabla n-n\nabla\psi),\qquad J_p=-qD_p(\nabla p+p\nabla\psi).$$

Here $q>0$, and the continuity equations are $\nabla\!\cdot J_n=q(R-G)$ and $\nabla\!\cdot J_p=-q(R-G)$. External generation satisfies $G\ge0$, and recombination has the form $R=r(n,p)(np-n_i^2)$ with $r\ge0$. Both diffusivities are positive.

**Q.** The drift term has no definite sign. How can anything be said for every potential?

**A.** By choosing variables in which it disappears. Define $u$ and $v$ by

$$n=n_ie^{\psi}u,\qquad p=n_ie^{-\psi}v.$$

The product rule gives $\nabla n=n_ie^\psi\nabla u+n\nabla\psi$. The last term cancels the drift term. For holes, $\nabla p=n_ie^{-\psi}\nabla v-p\nabla\psi$, and the same happens:

$$J_n=qD_nn_ie^\psi\nabla u,\qquad J_p=-qD_pn_ie^{-\psi}\nabla v.$$

These are diffusion laws with positive coefficients. In equilibrium $u=v=1$ and both currents vanish. Since $np=n_i^2uv$, the electron equation becomes

$$-\nabla\!\cdot(D_nn_ie^\psi\nabla u)+rn_i^2(uv-1)=G.$$

The hole equation has the same form, with $D_pn_ie^{-\psi}\nabla v$ under the divergence.

**Q.** That is still nonlinear, since $r$ depends on both densities.

**A.** In a Gummel iteration one carrier is solved at a time. Take $r$ and $v$ from the previous iterate, with $v>0$. The electron equation is then linear in $u$, with loss coefficient $rn_i^2v\ge0$ and source $rn_i^2+G\ge0$. The hole step is analogous. What I shall prove concerns each such linear step. It does not prove that the iteration converges, and a fully coupled Newton step has a different matrix.

**Q.** A positive differential equation can be spoiled by its discretization. What do you put on an edge?

**A.** Let nodes $K$ and $L$ be a distance $h$ apart, and set $\delta=\psi_L-\psi_K$. Let $F$ be the component of $J_n/q$ from $K$ to $L$. Along the edge take $F$ and $D$ constant and $\psi(s)=\psi_K+\delta s/h$. From $F=Dn_ie^{\psi}u'$,

$$u_L-u_K=\frac{F}{Dn_i}\int_0^h e^{-\psi}ds
=\frac{F}{Dn_i}\,h e^{-\psi_K}\frac{1-e^{-\delta}}{\delta}.$$

With $B(x)=x/(e^x-1)$ and $B(0)=1$, we have $B(-\delta)=\delta/(1-e^{-\delta})$. Hence

$$F=\frac{Dn_i}{h}e^{\psi_K}B(-\delta)(u_L-u_K).$$

To return to densities, use $n_ie^{\psi_K}u_K=n_K$ and $n_ie^{\psi_K}u_L=e^{-\delta}n_L$. The identity $e^{-\delta}B(-\delta)=B(\delta)$ then gives the Scharfetter–Gummel flux

$$F=\frac Dh\left[B(\delta)n_L-B(-\delta)n_K\right].$$

For small $\delta$, $B(\delta)\approx1-\delta/2$, which is ordinary central differencing. For large positive $\delta$, $B(\delta)\to0$ and $B(-\delta)\to\delta$, so $F\to-(D\delta/h)n_K$. Electrons move toward higher potential, and their flux is set by the upstream density.

The formula was tested by integrating $n'=\delta n+F$ along an edge of unit length with $D=1$, for $\delta=-6$, $0.01$ and $4$. The end density agreed to a relative $5\times10^{-10}$.

**Q.** Now assemble the matrix. Where does the geometry enter?

**A.** Integrate over the control volume of node $K$. Let $w_{KL}$ be the area of the face between $K$ and $L$ divided by their distance, and define

$$g_{KL}=w_{KL}Dn_ie^{\psi_K}B(-\delta).$$

The balance of outgoing flux, loss and source is

$$\sum_Lg_{KL}(u_K-u_L)+c_Ku_K=b_K,$$

where $c_K,b_K\ge0$ are the volume-integrated loss coefficient and source. Seen from $L$, the conductance contains $e^{\psi_L}B(\delta)=e^{\psi_K}e^\delta B(\delta)=e^{\psi_K}B(-\delta)$. Thus $g_{KL}=g_{LK}$, and the matrix is symmetric in $u$.

I assume three things about the mesh and its boundary:

- every $w_{KL}$ is nonnegative;
- every free node is linked to some contact by a path of positive weights;
- contact densities are positive, and the remaining boundary is insulating.

**Q.** Nonpositive off-diagonal entries alone do not make an M-matrix. Prove the rest.

**A.** A nonsingular M-matrix has nonpositive off-diagonals and a nonnegative inverse. Let $A_u$ act on the free nodes, with contact values moved to the right. Then

$$(A_uu)_K=\sum_{L\,\rm free}g_{KL}(u_K-u_L)+\Big(c_K+\sum_{C\,\rm contact}g_{KC}\Big)u_K.$$

Suppose $A_uu\ge0$, but the smallest component is $m<0$, at node $K$. Every term on the right is nonpositive, while their sum is nonnegative. Each term must therefore vanish. So $K$ has no positive link to a contact, and all its linked neighbours also have value $m$. Repeat the argument along the path toward a contact. The last free node on it does have a contact link, which is a contradiction. Hence $A_uu\ge0$ implies $u\ge0$.

If $A_uu=0$, this applies to both $u$ and $-u$, so $u=0$ and $A_u$ is invertible. Each column of the inverse solves $A_uu=e_j$ with a nonnegative unit vector $e_j$. Every column is therefore nonnegative.

**Q.** Nonnegative could still mean zero.

**A.** The actual right side is $f_K=b_K+\sum_Cg_{KC}u_C\ge0$. Suppose $u_K=0$. The balance becomes $-\sum_{L\,\rm free}g_{KL}u_L=f_K$. Its left side is nonpositive and its right side nonnegative, so $f_K=0$ and every linked neighbour is zero too. Following the path again leads to a node with a contact link, where $f>0$. This contradiction proves $u_K>0$ at every free node, and $n_K=n_ie^{\psi_K}u_K>0$ follows. No restriction on the potential steps or on $h$ was used.

**Q.** My code stores $n$, not $u$. Does its matrix inherit the property?

**A.** Yes, since $u_K=e^{-\psi_K}n_K/n_i$ gives

$$A_n=A_u\,{\rm diag}(e^{-\psi}/n_i),\qquad
A_n^{-1}={\rm diag}(n_ie^\psi)A_u^{-1}\ge0.$$

Right multiplication by positive numbers also preserves the signs of the off-diagonals. It does not preserve row dominance. For the transport matrix including contact nodes, the row sum is

$$\sum_Lw_{KL}D[B(-\delta)-B(\delta)]=\sum_Lw_{KL}D\delta,$$

because $B(-\delta)=e^\delta B(\delta)$ and $(e^\delta-1)B(\delta)=\delta$. This sum is negative at a strict local maximum of $\psi$. The column sums vanish, because what leaves one volume enters its neighbour. A row-dominance check on the density matrix can therefore fail although the matrix is an M-matrix.

A two-dimensional test used a slightly distorted rectangular lattice with contacts at two ends, 42 free nodes, $D=1$ and random potentials. The smallest row sum was $-20$, yet every entry of the inverse was positive, the least being $3\times10^{-4}$.

**Q.** Rounding may still produce a minus sign when the coefficients span many decades.

**A.** In one dimension the elimination can be arranged without subtraction. Let $G_i>0$ be the conductance between nodes $i-1$ and $i$. The balance at node $i$ is

$$(c_i+G_i+G_{i+1})u_i-G_iu_{i-1}-G_{i+1}u_{i+1}=b_i.$$

Suppose the previous node has been reduced to $(S_{i-1}+G_i)u_{i-1}=T_{i-1}+G_iu_i$. Substitute this for $u_{i-1}$. The coefficient of $u_i$ contains

$$G_i-\frac{G_i^2}{S_{i-1}+G_i}=\frac{G_iS_{i-1}}{S_{i-1}+G_i},$$

so the reduced form persists, with

$$S_i=c_i+\frac{G_iS_{i-1}}{S_{i-1}+G_i},\qquad
T_i=b_i+\frac{G_iT_{i-1}}{S_{i-1}+G_i}.$$

It starts from $S_1=c_1+G_1$ and $T_1=b_1+G_1u_0$. Back substitution uses $u_i=(T_i+G_{i+1}u_{i+1})/(S_i+G_{i+1})$. These are sums, products and quotients of nonnegative numbers, so rounding cannot create a negative value, barring overflow or underflow. The fraction in $S_i$ is the rule for two conductances in series.

**Q.** Positivity is a weak statement. Could $u$ be positive but absurdly large?

**A.** At a converged state there is a two-sided bound. Take $G=0$, $r>0$, and two contacts with $u=1,\ v=1$ and $u=e^{-a},\ v=e^a$, where $a=V/U_T>0$. Suppose the largest $u$ is $U>1$, at node $K$. There the transport sum $\sum g(U-u_L)$ is nonnegative, so the recombination term must be nonpositive, which means $Uv_K\le1$. The smallest $v$, called $m$, thus obeys $m\le1/U<1$ and lies at a free node. At that node the hole transport sum is nonpositive, so $um\ge1$ there, which gives $m\ge1/U$. Together, $m=1/U$.

Return to $K$. Now $Uv_K\ge Um=1$, so both terms in its balance are nonnegative and both vanish. All linked neighbours have $u=U$, and the argument repeats until it reaches a contact, where $u\le1$. This is impossible, so $u\le1$. Reversing the inequalities, with the smallest $u$ and the largest $v$, gives $u\ge e^{-a}$.

For holes, a maximum $v>e^a$ would require $uv\le1$ there, hence $u<e^{-a}$, which is excluded. A minimum $v<1$ would require $u>1$, also excluded. Therefore

$$e^{-V/U_T}\le u\le1,\qquad 1\le v\le e^{V/U_T}.$$

**Q.** You assumed nonnegative geometric weights. Is that merely technical?

**A.** No. In a triangle, let $\alpha$ be the angle opposite an edge of length $h$. The signed distance from that edge to the circumcentre is $(h/2)\cot\alpha$. Adding the two adjacent triangles and dividing by $h$ gives

$$w=\frac{\cot\alpha+\cot\beta}{2}=\frac{\sin(\alpha+\beta)}{2\sin\alpha\sin\beta}.$$

It is nonnegative when $\alpha+\beta\le\pi$, which is the Delaunay condition for an interior edge. An insulating boundary edge has one triangle, so its opposite angle must not be obtuse.

Here is a failure. Put one free node at $(0,0)$ and contacts at $(2,0)$, $(1,\pm0.4)$ and $(-1,\pm1)$. Set $\psi=0$, with relative density $1$ at $(2,0)$ and $0.01$ at the other four. Join the free node to all five contacts. Both angles opposite the edge to $(2,0)$ have cotangent $-0.84/0.80=-1.05$, so its weight is $-1.05$. The cotangent formula gives a total of $6.614$ for the other weights. The free density is

$$\frac{-1.05(1)+6.614(0.01)}{-1.05+6.614}=-0.177.$$

The Delaunay triangulation of the same points drops the offending edge and gives $0.010$. The sign condition is sufficient, not necessary: a mesh that violates it may still give positive densities for some data.

**Q.** And why not use central differences on a good mesh?

**A.** They replace the flux by

$$F=\frac Dh\left[\left(1-\frac\delta2\right)n_L-\left(1+\frac\delta2\right)n_K\right].$$

Take one dimension without recombination or generation, so $F$ is the same on every edge, with $K$ to the left of $L$. If all densities were positive, an edge with $\delta>2$ would have two negative terms and force $F<0$. An edge with $\delta<-2$ would have two positive terms and force $F>0$. If both edges occur, no everywhere positive solution exists. A transistor that is switched off supplies both when the mesh is too coarse for its fields: the potential falls from source to channel and rises from channel to drain.

**Q.** Show me that transistor, including its electrostatics.

**A.** Take a double-gate silicon film at 300 K, with $U_T=25.85$ mV. The channel is 30 nm long between two 20 nm contact regions. The film thickness is $t=8$ nm and each oxide has $t_{ox}=2$ nm. The relative permittivities are 11.7 and 3.9. The contacts have $2\times10^{19}$ donors per cm³, the channel is undoped, and $n_i=10^{10}$ cm⁻³. The mobilities are 200 and 100 cm²/Vs for electrons and holes. Recombination is of Shockley–Read–Hall form, $r=1/[\tau(n+p+2n_i)]$, with $\tau=10^{-7}$ s. The gate is 0.10 V above its midgap reference, and the drain is at 0.50 V.

Across the film assume a parabolic potential with centre value $\psi_c$ and surface value $\psi_s$. Its mean is $\bar\psi=\psi_c+(\psi_s-\psi_c)/3$, and its outward surface slope is $4(\psi_s-\psi_c)/t$. Continuity of displacement equates this slope to $\epsilon_{ox}(\psi_g-\psi_s)/(\epsilon_{si}t_{ox})$. Therefore

$$\psi_s-\bar\psi=\tfrac23(\psi_s-\psi_c)=\kappa(\psi_g-\psi_s),\qquad \kappa=\frac{\epsilon_{ox}t}{6\epsilon_{si}t_{ox}},$$

and $\psi_g-\bar\psi=(1+\kappa)(\psi_g-\psi_s)$. The film average of $\partial_y^2\psi$ is twice the surface slope divided by $t$, which equals $(\psi_g-\bar\psi)/\lambda^2$ with

$$\lambda^2=\frac{\epsilon_{si}t\,t_{ox}}{2\epsilon_{ox}}(1+\kappa).$$

Under the gate, with donor density $N$, Poisson's equation becomes

$$\bar\psi''-\frac{\bar\psi-\psi_g}{\lambda^2}+\frac{q}{\epsilon_{si}U_T}(N-n+p)=0.$$

In the contact regions the gate term is absent. Numerically $\kappa=0.222$ and $\lambda=\sqrt{24\times1.222}=5.42$ nm. The lowest even mode of the charge-free two-dimensional problem is a cosine in the film and a sine vanishing at the gate. Matching potential and displacement gives $\tan(t/2\Lambda)\tan(t_{ox}/\Lambda)=\epsilon_{ox}/\epsilon_{si}$, hence $\Lambda=5.53$ nm. The averaged length is 2% shorter. The error in the current is larger: a two-dimensional Poisson solution of the same device gives a drain current 5 to 14% above the averaged model, depending on the dielectric assumed over the contact regions.

**Q.** What comes out?

**A.** The source potential is $U_T\ln(2\times10^{19}/10^{10})=0.554$ V and the channel minimum is 0.162 V, so the barrier is 0.392 eV. On a 0.25 nm mesh the drain current is 0.407 nA per µm of width. Doubling the mesh size changes it by 0.35%. The electron density ranges from $2.1\times10^{11}$ to $2.0\times10^{19}$ cm⁻³. The range of $u$ is from $4.0\times10^{-9}=e^{-0.50/0.02585}$ to 1, as the bound requires.

Now keep this potential fixed, switch recombination off, and sample it every 2.5 nm. The steps $\delta$ run from $-5.0$ to $9.6$, so central differences must fail. They give negative densities at 9 of 27 interior nodes, the lowest being $-3.2\times10^{18}$ cm⁻³. The exponentially fitted scheme stays positive, with a minimum of $2.0\times10^{11}$ cm⁻³. Its current is 0.428 nA/µm, or 5% above the fine-mesh value: positivity does not guarantee accuracy. The peak field on the 0.25 nm mesh is 1.22 MV/cm, or 122 mV/nm; it rises to 1.24 MV/cm on a five times finer mesh. To keep $|\delta|\le2$ everywhere, central differences would thus need a mesh size below roughly $2(25.85)/122\approx0.4$ nm.

**Q.** Is the lowest electron density where the barrier is highest?

**A.** No. With nearly constant current, $n$ is lowest where the velocity is highest. At the barrier the computed density corresponds to a velocity of $1.22\times10^7$ cm/s, since

$$n=\frac{0.407\times10^{-9}\ {\rm A}}{q(8\times10^{-7}\ {\rm cm})(10^{-4}\ {\rm cm})(1.22\times10^7\ {\rm cm/s})}=2.6\times10^{12}\ {\rm cm^{-3}}.$$

The density minimum is twelve times lower, at a velocity of $1.48\times10^8$ cm/s. Silicon electrons saturate at roughly $10^7$ cm/s in long samples. Over a few nanometres they can go faster, so a density minimum beyond the barrier is plausible, but the constant mobility exaggerates its depth. A positive number need not be a physically reliable one.

**Q.** How far is the whole model from a real device?

**A.** The dimensions are in the regime of thin-film silicon transistors. The oxide is thick beside modern equivalent thicknesses near 1 nm, and the contact doping is low beside values near $10^{20}$ cm⁻³. The following estimates keep the computed potential fixed.

- Confinement, with the anisotropic silicon masses in a hard-wall film, multiplies the density by 0.50, equivalent to an 18 meV shift. Degeneracy in the contacts shifts their Fermi level by 6 meV with the bulk density of states, or by about 8 meV with the subbands of the film.
- The mean free path for backscattering, taken as $2D_n$ divided by the thermal injection velocity given below, is about 10 nm, a third of the channel. At the barrier the equilibrium density is $10^{10}e^{0.1615/0.02585}=5.2\times10^{12}$ cm⁻³. Half of it moving forward at the thermal injection velocity $\sqrt{2kT/\pi m^*}=1.06\times10^7$ cm/s, with $m^*=0.26\,m_0$, sets a ballistic ceiling. The computed current exceeds that ceiling by about 16%, so drift-diffusion overstates the thermal flow over this barrier by at least that much. The figure depends on the mass: weighting the valleys by their confined populations also gives 16%, but if only the light mass $0.19\,m_0$ carried the current the excess would vanish. Tunnelling through the barrier is a separate contribution.
- A semiclassical estimate of source–drain tunnelling, with the light mass $0.19\,m_0$, adds 22% of the thermal flux over the barrier. This is a generous upper estimate, because it neglects reflection of electrons near and above the barrier top. The exact one-dimensional transmission for the same mass adds 15% below the top and removes 11% above it, a net gain of about 5%. Direct gate tunnelling is negligible here: even with the whole oxide voltage drop taken as the energy window, which is generous, a rough estimate gives only $10^{-4}$ nA/µm.
- The surface and centre potentials differ by 17 mV at the barrier. Elsewhere in the channel the parabolic model gives up to 185 mV, where a two-dimensional solution gives about 110 to 120 mV. The one-dimensional picture is poor there.
- The barrier-to-drain drop is 0.89 V, below the silicon gap of roughly 1.1 eV. In this averaged potential, direct band-to-band tunnelling has no energy window, and an electron starting at the barrier top cannot gain the gap energy from the field.
- At 358 K the Boltzmann factor of the same barrier is 12 times larger. At fixed gate voltage the barrier does not stay the same: solving again with $n_i\approx6\times10^{11}$ cm⁻³ lowers it to 0.375 eV, and the current at fixed mobility rises about 22 times.

At 300 K, neglecting confinement alone thus overstates the off current by a factor of two for a flat well at fixed potential. Letting the contacts readjust and weighting the film centre, where the potential is higher, reduces this to about 1.6.

**Q.** If confinement matters that much, does a Poisson–Schrödinger correction destroy the proof?

**A.** Not if the flux is built consistently. Let $\varphi_n$ be the electron quasi-Fermi potential in volts, with $J_n=-q\mu_nn\nabla\varphi_n$, and define $u=e^{-\varphi_n/U_T}$. Then $\nabla u=-u\nabla\varphi_n/U_T$, so

$$J_n=qD_nW\nabla u,\qquad W=n/u,\qquad D_n=\mu_nU_T.$$

Take the positive weight $W$ from the previous quantum density and hold it fixed during the linear step. The edge conductance becomes $w_{KL}D_nh/\int_0^h ds/W$, which is positive and symmetric. The positivity proof then applies unchanged, and $n=Wu$ is positive. The two-sided bound needs $R\propto uv-1$, so $n_i^2$ in the recombination term must be replaced by the product of the electron and hole weights; otherwise $u$ can exceed 1 even at zero bias. With a Boltzmann occupation of the subbands, $W$ depends on the potential and the subbands but not on $u$. With Fermi occupation it also depends on $u$, so it must be updated between steps, and the convergence of that outer iteration remains a separate question.

## Numbers as computed

```
Edge flux: largest relative ODE mismatch = 4.7e-10
2D mesh: free nodes = 42, least inverse entry = 3.04e-04
2D mesh: least row sum in density form = -20.27
Six points, bad mesh: weight = -1.050, density = -0.1768
Six points, Delaunay: weight = 0.000, density = 0.0100
Six points: contact densities = [1.0, 0.01, 0.01, 0.01, 0.01] (relative)
Temperature = 300 K, thermal voltage = 25.852 mV
Contact, channel length = 20, 30 nm
Film, oxide thickness = 8, 2 nm
Relative permittivity Si, SiO2 = 11.7, 3.9
Donors, intrinsic density = 2.0e+19, 1.0e+10 cm^-3
Mobility electron, hole = 200, 100 cm2/Vs
Carrier lifetime = 1.0e-07 s
Gate (from midgap), drain voltage = 0.10, 0.50 V
Decay length: averaged, exact mode = 5.416, 5.535 nm
Fine mesh = 0.25 nm, Gummel iterations = 4
Potential source, minimum, drain = 0.5537, 0.1615, 1.0537 V
Potential minimum at x = 33.25 nm from source contact
Source barrier = 0.3921 eV
Electron density min, max = 2.141e+11, 2.000e+19 cm^-3
Hole density min, max = 7.248e-02, 3.452e+08 cm^-3
u min, max = 3.984e-09, 1.000000
v min, max = 1.000000, 2.510e+08
Dense against subtraction-free solve: relative gap = 7.2e-14
Drain current = 0.4072 nA/um
Current from continuous integral = 0.4070 nA/um
Current change on doubling mesh size = 0.35 %
Coarse mesh = 2.50 nm, delta min, max = -5.04, 9.63
Coarse fitted scheme: least density = 1.974e+11 cm^-3
Coarse central scheme: least density = -3.178e+18 cm^-3
Coarse central scheme: negative nodes = 9 of 27
Coarse fitted current = 0.4280 nA/um
Neglected degeneracy in contacts: shift = 6.43 meV
Neglected confinement: density factor = 0.496, shift = 18.2 meV
Source-drain tunnelling / thermal flux (WKB) = 0.220
Peak lateral field = 1.217 MV/cm
Mobility times peak field = 2.43e+08 cm/s
Carrier velocity at barrier, largest = 1.22e+07, 1.48e+08 cm/s
Thermal injection velocity = 1.06e+07 cm/s, mean free path = 9.8 nm
Surface minus centre potential at barrier = -16.8 mV
Largest surface-centre difference in channel = 185 mV
Barrier-to-drain drop = 0.892 V (silicon gap roughly 1.1 eV)
Peak oxide field = 2.77 MV/cm
Gate tunnelling, rough estimate = 1.3e-04 nA/um
Barrier density factor at 358 K, fixed barrier = 11.7
```
